# Exponential smearing of a dopant profile by interface segregation

## Statement

An amorphous layer on a crystal regrows by the motion of a plane front. The coordinate $x$ starts at the initial amorphous–crystal interface and points towards the free surface, which lies at $x=L$. The front position $s$ runs from $0$ to $L$. Concentrations are numbers of solute atoms per volume, and doses are numbers per area.

The premises are these.

1. **Immobile solute outside the front.** Ahead of the front the solute keeps its initial profile $C_a(x)\ge 0$, which is bounded and piecewise continuous. Behind the front it stays where the crystal has taken it up. The two phases have the same density of host atoms, so that regrowth does not displace the surface.
2. **A mixed layer at the front.** The front carries $Q(s)$ solute atoms per area in a layer of width $d$. The layer is mixed at all times, so its concentration is $C_l=Q/d$. In the bookkeeping of positions the layer is a plane at $x=s$, and $d$ enters through its capacity. The case of a layer that also occupies the space $d$ is derived in a later section.
3. **Partition.** The crystal formed at $s$ receives the concentration $C_c(s)=k\,C_l(s)$. The coefficients $k>0$ and $d>0$ are constant during regrowth.
4. **Start and end.** The layer is empty at the start, $Q(0)=0$. No solute leaves through the surface.

Define the segregation length
$$\lambda=\frac{d}{k}.$$
Then the profile in the regrown crystal is
$$C_c(x)=\frac{1}{\lambda}\int_0^x C_a(y)\,e^{-(x-y)/\lambda}\,dy=\frac{k}{d}\int_0^x C_a(y)\,e^{-k(x-y)/d}\,dy, \tag{1}$$
and the dose left at the surface is
$$Q_L=Q(L)=\lambda\,C_c(L)=\int_0^L C_a(y)\,e^{-(L-y)/\lambda}\,dy. \tag{2}$$

Four consequences are proved below.

- **Dose.** The crystal and the surface together hold the whole initial dose.
- **Displacement.** If a fraction $f$ of the dose is left at the surface, the solute has moved towards the surface by $\lambda(1-f)$ on average.
- **Peak.** A positive, differentiable initial profile that rises to a single peak inside the layer and then falls gives at most one peak inside the crystal. That peak is lower, lies nearer to the surface, and sits on the curve of the initial profile.
- **Inversion.** The initial profile follows from the final one by $C_a=C_c+\lambda\,dC_c/dx$ wherever $C_a$ is continuous.

## Proof of the profile

### Solute balance

Let the front advance from $s$ to $s+\delta$. Per area, the layer meets the solute $\int_s^{s+\delta}C_a\,dy$ and leaves $\int_s^{s+\delta}C_c\,dy$ in the new crystal. By premise 1 there is no other exchange, hence
$$Q(s+\delta)-Q(s)=\int_s^{s+\delta}\left[C_a(y)-C_c(y)\right]dy .$$
Division by $\delta$ and the limit $\delta\to0$ give, at each point of continuity of $C_a$,
$$\frac{dQ}{ds}=C_a(s)-C_c(s). \tag{3}$$
Premises 2 and 3 give $C_c=kQ/d=Q/\lambda$. Therefore
$$\frac{dQ}{ds}+\frac{Q}{\lambda}=C_a(s). \tag{4}$$

The growth speed is absent from this equation. To see why, let the front move with speed $v(t)>0$. In time, gain and loss are $v\,C_a$ and $v\,C_c$, so that $dQ/dt=v\,(C_a-Q/\lambda)$. Since $dQ/dt=v\,dQ/ds$, the factor $v$ cancels. Under the premise of constant $k$ and $d$, a front that slows down or speeds up leaves the same profile.

### Solution

Multiply (4) by $e^{s/\lambda}$. The left side becomes a total derivative:
$$\frac{d}{ds}\left[Q(s)\,e^{s/\lambda}\right]=C_a(s)\,e^{s/\lambda}.$$
The quantity in brackets is continuous, because $Q$ changes by the integral of a bounded function. Integration from $0$ to $x$ across any jumps of $C_a$ is therefore allowed. With $Q(0)=0$,
$$Q(x)=\int_0^x C_a(y)\,e^{-(x-y)/\lambda}\,dy. \tag{5}$$
Division by $\lambda$ gives (1), and $x=L$ gives (2). The integration fixes $Q$ without a free constant, so the solution is unique. $\square$

The coefficients $k$ and $d$ enter the profile through their ratio. Two layers with equal $d/k$ leave equal crystal profiles and equal surface doses. They differ in the concentration $C_l=Q/d$ within the layer.

### Meaning of the exponential

Consider the solute picked up between $y$ and $y+dy$. Equation (4) is linear, so this portion can be followed by itself. After pick-up it has no further source, and the part still in the layer obeys $dq/ds=-q/\lambda$. At front position $s>y$ the fraction $e^{-(s-y)/\lambda}$ is still carried. The fraction deposited between displacements $u$ and $u+du$ is
$$p(u)\,du=\frac{1}{\lambda}\,e^{-u/\lambda}\,du,\qquad u=x-y\ge0. \tag{6}$$
Equation (1) adds these deposits for all starting points $y<x$. Each displacement points towards the surface, in the direction of front motion.

## Proof of the consequences

### Conservation of dose

Integrate (3) from $0$ to $L$ and use $Q(0)=0$:
$$\int_0^L C_c\,dx+Q_L=\int_0^L C_a\,dx\equiv D. \tag{7}$$
The fraction left at the surface is $f=Q_L/D$ for $D>0$. In the integral (2) the exponential lies between $e^{-L/\lambda}$ and 1, so
$$e^{-L/\lambda}\le f\le1 .$$
For fixed $L$ and $\lambda\to\infty$, the fraction $f$ tends to 1 and the whole dose is swept to the surface. In the opposite direction, let $C_{\max}$ be an upper bound of $C_a$. Then (2) gives
$$Q_L\le\lambda\,C_{\max}\left(1-e^{-L/\lambda}\right),$$
which tends to zero with $\lambda$.

### Mean displacement

Multiply (3) by $s$ and integrate from $0$ to $L$. Integration by parts turns the left side into $LQ_L-\int_0^L Q\,ds$. With $Q=\lambda C_c$ the result is
$$\int_0^L x\,C_c\,dx+L\,Q_L=\int_0^L x\,C_a\,dx+\lambda\int_0^L C_c\,dx. \tag{8}$$
The left side is the first moment of all solute after regrowth, with the surface dose counted at $x=L$. By (7) the last integral equals $D-Q_L=D(1-f)$. Division by $D$ gives the mean displacement
$$\Delta=\lambda\,(1-f). \tag{9}$$

If the regrown layer is unbounded, $L\to\infty$, and $C_a$ has a finite dose and finite first and second moments, the distribution (6) holds in full for every starting point. Its integrals are
$$\int_0^\infty u\,p(u)\,du=\lambda,\qquad \int_0^\infty u^2\,p(u)\,du=2\lambda^2,$$
so its variance is $2\lambda^2-\lambda^2=\lambda^2$. The displacement is distributed independently of the starting point, and the variances add. Regrowth then moves the mean position by $\lambda$ and raises the variance of the profile by $\lambda^2$.

### Position and height of the peak

Since $Q=\lambda C_c$, equation (4) reads
$$\lambda\,\frac{dC_c}{dx}=C_a(x)-C_c(x). \tag{10}$$
This is the inversion formula. It also shows that the crystal profile rises where it lies below the initial one and falls where it lies above.

Let $C_a$ be positive and differentiable, with $C_a'>0$ for $x<x_p$ and $C_a'<0$ for $x>x_p$, where $0<x_p<L$.

*Rising side.* For $0<x\le x_p$ every value $C_a(y)$ with $y<x$ is smaller than $C_a(x)$. Equation (1) then gives
$$C_c(x)<C_a(x)\left(1-e^{-x/\lambda}\right)<C_a(x).$$
By (10), $C_c$ rises throughout this range, including the point $x_p$.

*Falling side.* Put $g=C_c-C_a$, which is negative at $x_p$. At any zero of $g$ beyond $x_p$, equation (10) gives $C_c'=0$, so $g'=-C_a'>0$. Every zero is thus an upward crossing. Two successive upward crossings would need a downward crossing between them, so $g$ has at most one zero.

If $C_c(L)>C_a(L)$, a zero $x_m$ exists between $x_p$ and $L$. There $C_c$ changes from rising to falling, and
$$C_c(x_m)=C_a(x_m)<C_a(x_p). \tag{11}$$
If $C_c(L)\le C_a(L)$, the crystal profile rises all the way to the surface. $\square$

### Return to the initial profile for small segregation length

Let $C_a$ be continuously differentiable with $|C_a'|\le G$. Integration of (1) by parts gives
$$C_c(x)=C_a(x)-C_a(0)\,e^{-x/\lambda}-\int_0^x C_a'(y)\,e^{-(x-y)/\lambda}\,dy .$$
The last integral is at most $\lambda G$ in magnitude. For fixed $x>0$ the exponential vanishes as $\lambda\to0$, so $C_c(x)\to C_a(x)$.

## Two closed forms

### Uniformly doped slab

Let $C_a=C_0$ for $a<x<b$ and zero elsewhere, with $0\le a<b<L$. Equation (1) gives
$$C_c(x)=\begin{cases}0,&x\le a,\\[2pt] C_0\left[1-e^{-(x-a)/\lambda}\right],&a<x\le b,\\[2pt] C_0\left[1-e^{-(b-a)/\lambda}\right]e^{-(x-b)/\lambda},&b<x\le L.\end{cases} \tag{12}$$
The edge met first becomes a gradual rise. The edge met last becomes an exponential tail that falls by a factor of ten over the length $\lambda\ln10$.

### Gaussian profile

Let
$$C_a(x)=C_p\,\exp\left[-\frac{(x-x_p)^2}{2\sigma^2}\right],\qquad 0\le x\le L.$$
With $w=y-x_p$, the exponent in (1) is completed to a square:
$$-\frac{w^2}{2\sigma^2}+\frac{w}{\lambda}-\frac{x-x_p}{\lambda}=-\frac{(w-\sigma^2/\lambda)^2}{2\sigma^2}+\frac{\sigma^2}{2\lambda^2}-\frac{x-x_p}{\lambda}.$$
The integral over $w$ runs from $-x_p$ to $x-x_p$. Since $\operatorname{erf}$ is odd,
$$C_c(x)=C_p\,\frac{\sigma}{\lambda}\sqrt{\frac{\pi}{2}}\;\exp\left[\frac{\sigma^2}{2\lambda^2}-\frac{x-x_p}{\lambda}\right]\left[\operatorname{erf}\frac{x-x_p-\sigma^2/\lambda}{\sqrt2\,\sigma}+\operatorname{erf}\frac{x_p+\sigma^2/\lambda}{\sqrt2\,\sigma}\right]. \tag{13}$$
The initial dose in the regrown layer is
$$D=C_p\,\sigma\sqrt{\frac{\pi}{2}}\left[\operatorname{erf}\frac{L-x_p}{\sqrt2\,\sigma}+\operatorname{erf}\frac{x_p}{\sqrt2\,\sigma}\right]. \tag{14}$$

## Two extensions

### Coefficients that vary along the path

If $k$ or $d$ changes during regrowth, premise 3 is replaced by a given positive, continuous function $\lambda(s)=d(s)/k(s)$. The balance (3) is unchanged, and $C_c=Q/\lambda(s)$. The integrating factor is now $\exp\int_0^s ds'/\lambda(s')$, and the same steps give
$$C_c(x)=\frac{1}{\lambda(x)}\int_0^x C_a(y)\,\exp\left[-\int_y^x\frac{ds'}{\lambda(s')}\right]dy. \tag{15}$$
For constant $\lambda$ this is (1).

### A layer that occupies its width

Now let the mixed layer fill the space from $s$ to $s+d$ on the amorphous side, with constant $k$ and $d<L$. It starts with the solute already present there,
$$Q_0=\int_0^d C_a(y)\,dy,$$
and its leading edge takes up $C_a(s+d)$. The balance becomes $dQ/ds=C_a(s+d)-Q/\lambda$ with $Q(0)=Q_0$. For $0\le x\le L-d$ the integrating factor $e^{s/\lambda}$ gives the crystal profile
$$C_w(x)=\frac1\lambda\left[Q_0\,e^{-x/\lambda}+\int_d^{x+d}C_a(y)\,e^{-(x+d-y)/\lambda}\,dy\right]. \tag{16}$$
Let $C_c$ denote the function (1) for the plane layer. Subtracting its value at $x+d$ leaves
$$C_w(x)-C_c(x+d)=\frac{e^{-x/\lambda}}{\lambda}\int_0^d C_a(y)\left[1-e^{-(d-y)/\lambda}\right]dy. \tag{17}$$
The right side is not negative. Because $(d-y)/\lambda\le d/\lambda=k$, it is at most $Q_0(1-e^{-k})/\lambda$. It vanishes if the first width $d$ contains no solute. In that case the occupied width shifts the profile (1) by $d$ away from the surface and leaves its shape unchanged.

The leading edge reaches the surface when the front is at $L-d$. The layer then holds $\lambda C_w(L-d)$, which equals $Q_L$ if the first width $d$ was free of solute.

## Illustration: arsenic in a shallow silicon implant

A model silicon layer with implanted arsenic regrows at 600 °C. The constant temperature is taken to keep $k$ and $d$ constant. The amorphous layer has the assumed thickness $L=$ 40 nm. Depth below the surface is $z=L-x$.

The arsenic in the amorphous layer has an assumed Gaussian profile with peak concentration $C_p=$ 2 × 10²⁰ cm$^{-3}$, peak depth 15 nm and standard deviation $\sigma=$ 6 nm. The front has an assumed layer width $d=$ 1 nm and an assumed partition coefficient $k=$ 0.2. The numbers that follow belong to this model.

**Segregation length.** The ratio $d/k$ gives $\lambda=$ 5 nm. The initial peak lies at $x_p=$ 25 nm, and (14) gives the dose $D=$ 2.99 × 10¹⁴ cm$^{-2}$.

**Profile.** Equation (13) gives the following concentrations for the plane layer.

| Depth $z$ (nm) | Before regrowth $C_a$ (cm$^{-3}$) | After regrowth $C_c$ (cm$^{-3}$) |
|---|---|---|
| 5 | 4.99 × 10¹⁹ | 1.14 × 10²⁰ |
| 10 | 1.41 × 10²⁰ | 1.62 × 10²⁰ |
| 15 | 2.00 × 10²⁰ | 1.42 × 10²⁰ |
| 20 | 1.41 × 10²⁰ | 7.06 × 10¹⁹ |
| 25 | 4.99 × 10¹⁹ | 1.89 × 10¹⁹ |

**Peak.** The condition $C_c=C_a$ beyond $x_p$ places the new peak at a depth of 11.3 nm. Its height is 1.65 × 10²⁰ cm$^{-3}$.

**Surface dose.** Equation (2) leaves $Q_L=$ 2.78 × 10¹³ cm$^{-2}$ at the surface, the fraction $f=$ 0.0930 of the dose. The crystal retains 2.71 × 10¹⁴ cm$^{-2}$. Spread over the layer width $d$, the surface dose corresponds to a concentration of 2.78 × 10²⁰ cm$^{-3}$, which is higher than the initial peak.

**Mean displacement.** From (9), the arsenic has moved towards the surface by $\Delta=$ 4.54 nm on average, with the surface dose included.

**Occupied layer width.** If the layer fills its width on the amorphous side, (17) moves the tabulated crystal profile deeper by 1 nm. The added concentration is at most 1.77 × 10¹⁵ cm$^{-3}$.